# Bisection for the vacancy chemical potential in a doped fluorite oxide: test program

```python
# Result under test: in a fluorite oxide with a fraction x of trivalent dopants
# placed at random on the cation sites, the vacancy chemical potential mu is the
# unique root of
#     sum_n P_n / (1 + exp(-(mu + n*eps)/kT)) = c,   c = x/4,
# P_n = binomial(4, x), n = dopant neighbours of an anion site, eps = binding
# energy per dopant neighbour, kT = thermal energy, c = vacant anion fraction.
# The root is bracketed by kT*ln(c/(1-c)) minus the largest / smallest binding.
# Energies are in eV; a vacancy on a site with n = 0 has energy zero.
from itertools import product
import math
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit, logit
from scipy.stats import betabinom, binom

K_B = const.k / const.e
N = np.arange(5)


def mean_occupancy(mu, binding, prob, kT):
    return float(np.sum(prob * expit((mu + binding) / kT)))


def bisect_mu(binding, prob, c, kT, tol=1e-12):
    """Return the root and the list of (low, high, middle, occupancy)."""
    low = kT * logit(c) - np.max(binding)
    high = kT * logit(c) - np.min(binding)
    trace = []
    while high - low > tol:
        mid = 0.5 * (low + high)
        occ = mean_occupancy(mid, binding, prob, kT)
        trace.append((low, high, mid, occ))
        if occ < c:
            low = mid
        else:
            high = mid
    return 0.5 * (low + high), trace


def solve(x, eps, kT):
    return bisect_mu(N * eps, binom.pmf(N, 4, x), x / 4, kT)[0]


def make_lattice(L, x, rng):
    """Dopant-neighbour count of each anion on an L*L*L anion lattice."""
    p, q, r = np.indices((L, L, L))
    cation = ((p + q + r) % 2 == 0).astype(int)
    places = np.flatnonzero(cation)
    n_dopants = 2 * round(x * places.size / 2)
    dopant = np.zeros((L, L, L), dtype=int)
    dopant.flat[rng.choice(places, n_dopants, replace=False)] = 1

    def corner_sum(grid):
        return sum(np.roll(grid, s, (0, 1, 2))
                   for s in product((0, -1), repeat=3))

    assert np.all(corner_sum(cation) == 4)
    assert 2 * places.size == L**3
    return corner_sum(dopant).ravel(), n_dopants


def log_partition(class_sizes, u, kmax):
    """Log of fixed-number partition functions for 0..kmax vacancies."""
    logz = np.full(kmax + 1, -np.inf)
    logz[0] = 0.0
    for n, size in enumerate(class_sizes):
        for _ in range(int(size)):
            logz[1:] = np.logaddexp(logz[1:], logz[:-1] + n * u)
    return logz


def repulsion_run(L, x, eps, kT, shell_energy, seed, sweeps=900, burn=300):
    """Heat-bath Monte Carlo with vacancy repulsion; mu is steered to hold c.
    Returns excess mu over the non-interacting root, and the n = 0 share."""
    rng = np.random.default_rng(seed)
    count, n_dopants = make_lattice(L, x, rng)
    c = n_dopants / 2 / L**3
    prob = np.bincount(count, minlength=5) / L**3
    mu0 = bisect_mu(N * eps, prob, c, kT)[0]
    steps = [d for d in product((-1, 0, 1), repeat=3)
             if 0 < sum(map(abs, d)) <= len(shell_energy)]
    energy = np.array([shell_energy[sum(map(abs, d)) - 1] for d in steps])
    xyz = np.indices((L, L, L)).reshape(3, -1).T
    colour = (xyz % 2) @ np.array([4, 2, 1])
    groups = []
    for k in range(8):
        sel = np.flatnonzero(colour == k)
        nb = (xyz[sel][:, None, :] + np.array(steps)[None, :, :]) % L
        groups.append((sel, nb @ np.array([L * L, L, 1])))
    vacant = (rng.random(L**3) < expit((mu0 + count * eps) / kT)).astype(float)
    p_site = np.zeros(L**3)
    p_total = np.zeros(L**3)
    mu, history = mu0, []
    for sweep in range(sweeps):
        for sel, nb in groups:
            cost = vacant[nb] @ energy
            p_site[sel] = expit((mu + eps * count[sel] - cost) / kT)
            vacant[sel] = rng.random(sel.size) < p_site[sel]
        if sweep >= burn:
            history.append(mu)
            p_total += p_site
        mu += 0.1 * kT * math.log(c / p_site.mean())
    assert abs(p_total.mean() / len(history) / c - 1) < 0.02
    return np.mean(history) - mu0, p_total[count == 0].sum() / p_total.sum()


# ---- example parameters (round model values) ----
x, eps, T = 0.10, 0.15, 900.0
kT, c = K_B * T, x / 4
u = eps / kT
P = binom.pmf(N, 4, x)
tol = 1e-12
mu, trace = bisect_mu(N * eps, P, c, kT, tol)
f = expit((mu + N * eps) / kT)
share = P * f / c

# ---- number of halvings and the guaranteed bracket ----
assert len(trace) == math.ceil(math.log2(4 * eps / tol))
rng = np.random.default_rng(7)
for _ in range(30):
    xr, ur = rng.uniform(0.02, 0.6), rng.uniform(-2, 2)
    pr = binom.pmf(N, 4, xr)
    ends = logit(xr / 4) - np.array([max(0, 4 * ur), min(0, 4 * ur)])
    assert mean_occupancy(ends[0], N * ur, pr, 1.0) < xr / 4
    assert mean_occupancy(ends[1], N * ur, pr, 1.0) > xr / 4
    # independent root: the activity exp(mu/kT) solves a quintic
    w = np.exp(N * ur)
    factors = [np.poly1d([wi, 1.0]) for wi in w]
    poly = np.poly1d([-xr / 4])
    for factor in factors:
        poly = poly * factor
    for n in N:
        term = np.poly1d([pr[n] * w[n], 0.0])
        for m in N:
            if m != n:
                term = term * factors[m]
        poly = poly + term
    activity = max(np.roots(poly.coeffs).real)
    assert abs(math.log(activity) - solve(xr, ur, 1.0)) < 1e-7

# ---- slope and its upper bound ----
h = 1e-5
slope_fd = (mean_occupancy(mu + h, N * eps, P, kT)
            - mean_occupancy(mu - h, N * eps, P, kT)) / (2 * h)
slope = (c - np.sum(P * f**2)) / kT
assert abs(slope_fd / slope - 1) < 1e-6
assert 0 < slope_fd < c * (1 - c) / kT

# ---- neighbour statistics on an explicit fluorite lattice ----
big_count, _ = make_lattice(120, x, np.random.default_rng(1))
P_lattice = np.bincount(big_count, minlength=5) / big_count.size
assert np.allclose(P_lattice, P, rtol=0.05, atol=5e-5)
assert abs(big_count.mean() - 4 * x) < 1e-4
assert abs(big_count.var() / (4 * x * (1 - x)) - 1) < 0.02

# ---- fixed vacancy number: exact recursion on a finite crystal ----
count, n_dopants = make_lattice(24, x, np.random.default_rng(2))
sizes = np.bincount(count, minlength=5)
n_vac = n_dopants // 2
logz = log_partition(sizes, u, n_vac + 1)
mu_fixed = -kT * (logz[n_vac + 1] - logz[n_vac - 1]) / 2
mu_cell = bisect_mu(N * eps, sizes / count.size, n_vac / count.size, kT)[0]
assert abs(mu_fixed - mu_cell) < 5e-4      # finite-number correction
f_gap = 0.0
for n in range(4):
    fewer = sizes.copy()
    fewer[n] -= 1
    f_fixed = math.exp(n * u + log_partition(fewer, u, n_vac)[n_vac - 1]
                       - logz[n_vac])
    f_gap = max(f_gap, abs(f_fixed - expit((mu_cell + n * eps) / kT)))
assert f_gap < 0.005                       # finite-number correction

# ---- weak-binding expansion: remainder must be of third order ----


def weak_binding(v):
    return (logit(c) - 4 * x * v - (1 - 2 * c) * 4 * x * (1 - x) * v**2 / 2)


rest = [solve(x, v, 1.0) - weak_binding(v) for v in (0.1, 0.05)]
assert 7 < rest[0] / rest[1] < 9

# ---- low-temperature limits ----
kT_cold = K_B * 100
q = (c - P[3] - P[4]) / P[2]
assert 0 < q < 1
mu_cold = solve(x, eps, kT_cold)
assert abs(mu_cold - (-2 * eps + kT_cold * logit(q))) < 1e-6
x_gap = brentq(lambda y: binom.pmf(N, 4, y)[2:].sum() - y / 4, 0.02, 0.08,
               xtol=1e-16, rtol=1e-14)
kT_gap = K_B * 60
P_gap = binom.pmf(N, 4, x_gap)
mu_gap = solve(x_gap, eps, kT_gap)
mu_gap_law = -1.5 * eps + kT_gap / 2 * math.log(P_gap[2] / P_gap[1])
assert abs(mu_gap - mu_gap_law) < 1e-6
f_g = expit((mu_gap + N * eps) / kT_gap)
slope_gap = np.sum(P_gap * f_g * (1 - f_g)) / kT_gap

# ---- dropping the single-occupancy rule ----
mu_boltz = kT * math.log(c / np.sum(P * np.exp(N * u)))
f4_boltz = math.exp((mu_boltz + 4 * eps) / kT)
assert f4_boltz > 1 and mu_boltz < mu

# ---- neglected effects, trial models for the example ----
# The repulsion shift of mu depends strongly on the cutoff: three shells do not
# fix its size. The second-neighbour binding is an assumed value.
a_nm, eps_r = 0.54, 30.0
W = [4 * const.e / (4 * math.pi * const.epsilon_0 * eps_r
                    * a_nm * 1e-9 / 2 * math.sqrt(k)) for k in (1, 2, 3)]
test_excess, _ = repulsion_run(24, 0.08, 0.0, kT, W[:1], 3)
virial = 6 * 0.02 * (1 - math.exp(-W[0] / kT))
assert abs(test_excess / kT - virial) < 0.015   # next density order and noise
near_shift, near_share = repulsion_run(24, x, eps, kT, W[:1], 4)
far_shift, far_share = repulsion_run(24, x, eps, kT, W, 4)
small_shift, _ = repulsion_run(20, x, eps, kT, W, 5)
assert 0 < near_shift < far_shift
assert abs(far_shift - small_shift) < 0.01

second_shell = sum(1 for d in product((-3, -1, 1, 3), repeat=3)
                   if sum(k * k for k in d) == 11
                   and sum((k + 1) // 2 for k in d) % 2 == 0)
assert second_shell == 12
eps2 = 0.03
M = np.arange(second_shell + 1)
bind2 = N[:, None] * eps + M[None, :] * eps2
prob2 = P[:, None] * binom.pmf(M, second_shell, x)[None, :]
mu2 = bisect_mu(bind2, prob2, c, kT)[0]
share2 = np.sum(prob2[0] * expit((mu2 + bind2[0]) / kT)) / c

spread = 0.05
s = x * (1 - x) / spread**2 - 1
P_cluster = betabinom.pmf(N, 4, x * s, (1 - x) * s)
mu_cl = bisect_mu(N * eps, P_cluster, c, kT)[0]
share_cl = P_cluster[0] * expit(mu_cl / kT) / c

# ---- output ----
print(f"dopant fraction x = {x:.2f}, vacant anion fraction c = {c:.4f}")
print(f"binding per dopant eps = {eps:.2f} eV, T = {T:.0f} K")
print(f"kT = {kT:.5f} eV, eps/kT = {u:.4f}")
print(f"bracket: {trace[0][0]:.5f} to {trace[0][1]:.5f} eV")
print("step, low (eV), high (eV), middle (eV), occupancy at middle")
for i, row in enumerate(trace[:6], 1):
    print(f"{i}  {row[0]:.5f}  {row[1]:.5f}  {row[2]:.5f}  {row[3]:.6f}")
print(f"halvings to width {tol:.0e} eV: {len(trace)}")
print(f"mu = {mu:.6f} eV = {mu * const.e * const.N_A / 1000:.3f} kJ/mol")
print("n, P_n, occupancy f_n, share of vacancies")
for n in N:
    print(f"{n}  {P[n]:.4f}  {f[n]:.5f}  {share[n]:.4f}")
print(f"slope dc/dmu = {slope:.5f} per eV")
print(f"slope upper bound = {c * (1 - c) / kT:.5f} per eV")
for temp in (600.0, 1200.0):
    m = solve(x, eps, K_B * temp)
    free = P[0] * expit(m / (K_B * temp)) / c
    print(f"T = {temp:.0f} K: mu = {m:.5f} eV, n=0 share = {free:.4f}")
print(f"weak-binding formula at {T:.0f} K: {kT * weak_binding(u):.5f} eV")
print(f"no single-occupancy rule: mu = {mu_boltz:.5f} eV, f_4 = {f4_boltz:.3f}")
print(f"100 K: mu = {mu_cold:.6f} eV, class-2 filling q = {q:.4f}")
print(f"filling ends between classes 2 and 1 at x = {x_gap:.6f}")
print(f"there at 60 K: mu = {mu_gap:.6f} eV, slope = {slope_gap:.2e} per eV")
print(f"finite crystal: {count.size} anion sites, {n_vac} vacancies")
print(f"fixed-number mu = {mu_fixed:.5f} eV, bisection = {mu_cell:.5f} eV")
print(f"largest occupancy difference, n=0..3: {f_gap:.5f}")
print(f"rough lattice parameter {a_nm:.2f} nm, permittivity {eps_r:.0f}")
print(f"repulsion, shells 1-3: {W[0]:.3f}, {W[1]:.3f}, {W[2]:.3f} eV")
print(f"sampler test: excess/kT = {test_excess / kT:.4f}, law {virial:.4f}")
print(f"shell 1: mu shift {near_shift:.3f} eV, n=0 share {near_share:.3f}")
print(f"shells 1-3: mu shift {far_shift:.3f} eV, n=0 share {far_share:.3f}")
print(f"shift change, 20 to 24 sites per edge: {far_shift-small_shift:.4f} eV")
print(f"second-neighbour trial binding: {eps2:.2f} eV per dopant")
print(f"  mu shift {mu2 - mu:.4f} eV, n=0 share {share2:.4f}")
print(f"local dopant-fraction spread: {spread:.2f}")
print(f"  mu shift {mu_cl - mu:.4f} eV, n=0 share {share_cl:.4f}")
print("success")
```

Running it gives:

```
dopant fraction x = 0.10, vacant anion fraction c = 0.0250
binding per dopant eps = 0.15 eV, T = 900 K
kT = 0.07756 eV, eps/kT = 1.9341
bracket: -0.88413 to -0.28413 eV
step, low (eV), high (eV), middle (eV), occupancy at middle
1  -0.88413  -0.28413  -0.58413  0.003241
2  -0.58413  -0.28413  -0.43413  0.019108
3  -0.43413  -0.28413  -0.35913  0.043062
4  -0.43413  -0.35913  -0.39663  0.028909
5  -0.43413  -0.39663  -0.41538  0.023545
6  -0.41538  -0.39663  -0.40601  0.026102
halvings to width 1e-12 eV: 40
mu = -0.409938 eV = -39.553 kJ/mol
n, P_n, occupancy f_n, share of vacancies
0  0.6561  0.00504  0.1322
1  0.2916  0.03384  0.3947
2  0.0486  0.19505  0.3792
3  0.0036  0.62634  0.0902
4  0.0001  0.92061  0.0037
slope dc/dmu = 0.27468 per eV
slope upper bound = 0.31429 per eV
T = 600 K: mu = -0.34505 eV, n=0 share = 0.0331
T = 1200 K: mu = -0.48723 eV, n=0 share = 0.2338
weak-binding formula at 900 K: -0.39374 eV
no single-occupancy rule: mu = -0.43030 eV, f_4 = 8.918
100 K: mu = -0.302139 eV, class-2 filling q = 0.4383
filling ends between classes 2 and 1 at x = 0.044232
there at 60 K: mu = -0.231896 eV, slope = 7.90e-06 per eV
finite crystal: 13824 anion sites, 346 vacancies
fixed-number mu = -0.41085 eV, bisection = -0.41095 eV
largest occupancy difference, n=0..3: 0.00041
rough lattice parameter 0.54 nm, permittivity 30
repulsion, shells 1-3: 0.711, 0.503, 0.411 eV
sampler test: excess/kT = 0.1236, law 0.1200
shell 1: mu shift 0.029 eV, n=0 share 0.178
shells 1-3: mu shift 0.097 eV, n=0 share 0.253
shift change, 20 to 24 sites per edge: -0.0009 eV
second-neighbour trial binding: 0.03 eV per dopant
  mu shift -0.0412 eV, n=0 share 0.1351
local dopant-fraction spread: 0.05
  mu shift -0.0085 eV, n=0 share 0.1207
success
```
